# How the donor–interface anticrossing gap in silicon falls with donor depth: test program

```python
"""Donor electron pulled to an oxide wall: anticrossing field and minimum gap.

Result under test (leading order for a thick barrier):
  gap = 2 kz C sqrt(kappa beta) (4 zt)^eta exp(-2 kappa zt/3)
        / (|Ai'(-zeta)| zt l (W + beta))
kz, kt = hbar^2/2m along and across the field axis; c = e^2/(4 pi eps);
EB = free-donor binding energy; kappa = sqrt(EB/kz); eta = c/(2 kz kappa);
F = force on the electron at resonance; zt = EB/F; l = (kz/F)^(1/3);
W = (kz/kt) kappa/(2 zt); beta = lateral Gaussian exponent at the wall;
C = amplitude of the free-donor tail C z^(eta-1) exp(-kappa z).
The other road is diagonalization of the full Hamiltonian on a cylindrical
finite-volume grid. Silicon: meV and nm. Benchmark: hbar = m = c = 1.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import eigsh
from scipy.special import ai_zeros, airy, erfcx

ZETA = -ai_zeros(1)[0][0]
AI_SLOPE = abs(airy(-ZETA)[1])


def graded_faces(length, h_first, growth, h_max):
    """Cell faces from 0 to length, fine near 0."""
    x = np.linspace(0, length, 6001)
    density = 1 / np.minimum(h_first + growth * x, h_max)
    count = np.concatenate(
        ([0], np.cumsum((density[1:] + density[:-1]) / 2 * np.diff(x))))
    n = int(np.ceil(count[-1]))
    return np.interp(np.linspace(0, count[-1], n + 1), count, x)


def kinetic(faces, k, radial):
    """Symmetric finite-volume kinetic matrix, zero value at outer faces."""
    centre = (faces[1:] + faces[:-1]) / 2
    area = faces if radial else np.ones_like(faces)
    volume = np.diff(faces**2) / 2 if radial else np.diff(faces)
    link = k * area[1:-1] / np.diff(centre)
    main = np.zeros(len(centre))
    main[:-1] += link
    main[1:] += link
    main[0] += k * area[0] / (centre[0] - faces[0])
    main[-1] += k * area[-1] / (faces[-1] - centre[-1])
    off = -link / np.sqrt(volume[:-1] * volume[1:])
    return centre, diags([off, main / volume, off], [-1, 0, 1])


def build(model, depth, image=0.0, core=0.0, scale=1.0):
    """Field-free Hamiltonian and offset from donor, positive away from wall."""
    kz, kt, c, len_z, len_r = model
    step = (0.05 * scale, 0.12 * scale, 0.25 * scale)
    to_wall = graded_faces(depth, step[0] * len_z, step[1], step[2] * len_z)
    beyond = graded_faces(10 * len_z, step[0] * len_z, step[1],
                          step[2] * len_z)
    z_faces = np.concatenate((depth - to_wall[::-1], depth + beyond[1:]))
    r_faces = graded_faces(3 * depth, step[0] * len_r, step[1],
                           1.2 * scale * len_r)
    z, t_z = kinetic(z_faces, kz, False)
    r, t_r = kinetic(r_faces, kt, True)
    zz, rr = np.meshgrid(z, r, indexing="ij")
    dist2 = rr**2 + (zz - depth)**2
    v = -c / np.sqrt(dist2) - core * np.exp(-dist2)  # core radius: 1 unit
    v += image * c * (1 / (4 * zz) - 1 / np.sqrt(rr**2 + (zz + depth)**2))
    h0 = (kron(t_z, identity(len(r))) + kron(identity(len(z)), t_r)
          + diags(v.ravel()))
    return h0.tocsc(), (zz - depth).ravel()


def ground_energy(system, sigma):
    h0 = system[0]
    return eigsh(h0, k=1, sigma=sigma, v0=np.ones(h0.shape[0]),
                 return_eigenvectors=False)[0]


def donor_and_well(system, force, e_ref):
    """Energy difference, position difference, transition element."""
    h0, height = system
    h = (h0 + force * diags(height)).tocsc()
    e, vec = eigsh(h, k=3, sigma=-1.3 * e_ref, ncv=30,
                   v0=np.ones(h.shape[0]))
    order = np.argsort(e)
    e, vec = e[order], vec[:, order]
    pos = vec.T @ (height[:, None] * vec)
    i = int(np.argmax(np.diag(pos)))
    j = min(n for n in range(3) if n != i)
    return e[i] - e[j], pos[i, i] - pos[j, j], pos[i, j]


def anticrossing(system, force, e_ref):
    """Force at minimum gap, the gap, and twice the transition length."""
    for _ in range(12):
        de, dz, z12 = donor_and_well(system, force, e_ref)
        if 2 * abs(z12) > 0.9999 * np.hypot(dz, 2 * z12):
            return force, abs(de), 2 * abs(z12)
        force -= de * dz / (dz**2 + 4 * z12**2)
    raise AssertionError("anticrossing search did not converge")


def lateral(model, distance):
    """Gaussian exponent and energy of lateral binding to the donor."""
    kt, c = model[1], model[2]

    def energy(log_b):
        b = np.exp(log_b)
        return kt * b - c * np.sqrt(np.pi * b) * erfcx(np.sqrt(b) * distance)
    mid = -2 * np.log(distance)
    best = minimize_scalar(energy, bounds=(mid - 6, mid + 6),
                           method="bounded", options={"xatol": 1e-8})
    return np.exp(best.x), best.fun


def well_distance(model, depth, force):
    return depth - 2 * ZETA / 3 * (model[0] / force)**(1 / 3)


def resonance(model, depth, eb):
    def mismatch(force):
        e_lat = lateral(model, well_distance(model, depth, force))[1]
        return (-force * depth + ZETA * (model[0] * force**2)**(1 / 3)
                + e_lat + eb)
    return brentq(mismatch, 0.9 * eb / depth, 5 * eb / depth)


def gap_formula(model, depth, eb, amplitude):
    kz, kt, c = model[:3]
    force = resonance(model, depth, eb)
    kappa = np.sqrt(eb / kz)
    eta = c / (2 * kz * kappa)
    zt, l = eb / force, (kz / force)**(1 / 3)
    w = kz / kt * kappa / (2 * zt)
    beta = lateral(model, well_distance(model, depth, force))[0]
    return (2 * kz * amplitude * np.sqrt(kappa * beta) * (4 * zt)**eta
            * np.exp(-2 * kappa * zt / 3)
            / (AI_SLOPE * zt * l * (w + beta)))


# Benchmark with equal masses: the tail amplitude C is known exactly.
iso = (0.5, 0.5, 1.0, 1.0, 1.0)
e_iso = -ground_energy(build(iso, 12.0), -0.65)
assert abs(e_iso / 0.5 - 1) < 0.01
print(f"equal masses: grid binding {e_iso:.5f} Hartree* (exact 1/2)")
iso_depths = (18.0, 22.0, 26.0)
iso_num, iso_for = [], []
for d in iso_depths:
    gap = anticrossing(build(iso, d), resonance(iso, d, 0.5), 0.5)[1]
    formula = gap_formula(iso, d, 0.5, 1 / np.sqrt(np.pi))
    iso_num.append(gap)
    iso_for.append(formula)
    print(f"  d={d:.0f} a*: gap {gap:.3e}, formula {formula:.3e} Hartree*,"
          f" ratio {gap / formula:.3f}")
# Leading order: corrections are several times 1/(2 kappa zt), 0.02 to 0.04.
assert np.all(np.abs(np.log(np.array(iso_num) / iso_for)) < 0.5)
fall_num = np.log(iso_num[0] / iso_num[-1])
fall_for = np.log(iso_for[0] / iso_for[-1])
assert abs(fall_num / fall_for - 1) < 0.08
print(f"  ln fall 18 to 26 a*: grid {fall_num:.3f}, formula {fall_for:.3f}")

# Silicon, rough typical parameters.
m_l, m_t, eps_si, eps_ox = 0.92, 0.19, 11.7, 3.9
k_free = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e21        # meV nm^2
coul = sc.e / (4 * np.pi * sc.epsilon_0 * eps_si) * 1e12  # meV nm
si = (k_free / m_l, k_free / m_t, coul, 1.3, 2.3)
print(f"silicon: m_l={m_l}, m_t={m_t} m_e, eps={eps_si}, oxide {eps_ox}")


def ellipsoid_energy(logs):
    """Energy of exp(-sqrt(rho^2/a^2 + z^2/b^2)), with b < a."""
    b = np.exp(logs[0])
    a = b * np.sqrt(1 + np.exp(logs[1]))
    root = np.sqrt(a * a - b * b)
    return (2 * si[1] / (3 * a * a) + si[0] / (3 * b * b)
            - coul * np.arcsin(root / a) / root)


trial = minimize(ellipsoid_energy, [0.3, 0.8], method="Nelder-Mead")
b_tr = np.exp(trial.x[0])
a_tr = b_tr * np.sqrt(1 + np.exp(trial.x[1]))
eb = -ground_energy(build(si, 16.0), 1.3 * trial.fun)
assert abs(eb / -trial.fun - 1) < 0.04
kappa = np.sqrt(eb / si[0])
eta = coul / (2 * si[0] * kappa)
print(f"free donor: grid {eb:.2f} meV, trial {-trial.fun:.2f} meV")
print(f"  trial radii: in plane {a_tr:.2f} nm, along z {b_tr:.2f} nm")
print(f"  kappa {kappa:.4f} /nm, eta {eta:.3f}, zeta {ZETA:.4f}")
print(f"  1/kappa {1 / kappa:.2f} nm, 3/(2 kappa) {1.5 / kappa:.2f} nm")

depths = np.array([16.0, 20.0, 24.0, 28.0])
gaps, shapes, found = [], [], {}
for d in depths:
    f_guess = resonance(si, d, eb)
    force, gap, length = anticrossing(build(si, d), f_guess, eb)
    assert abs(force / f_guess - 1) < 0.03
    gaps.append(gap)
    shapes.append(gap_formula(si, d, eb, 1.0))
    found[d] = (force, gap, length)
    print(f"d={d:.0f} nm: F_c {10 * force:.2f} kV/cm (formula "
          f"{10 * f_guess:.2f}), gap {gap:.5f} meV")
gaps, shapes = np.array(gaps), np.array(shapes)
print("C needed at each depth (nm^(-1/2-eta)):",
      " ".join(f"{x:.4f}" for x in gaps / shapes))
rates = -np.diff(np.log(gaps)) / np.diff(depths)
rates_for = -np.diff(np.log(shapes)) / np.diff(depths)
assert np.all(rates > 0) and np.all(rates < 2 * kappa / 3)
assert rates[-1] > rates[0]
fall, fall_f = np.log(gaps[0] / gaps[-1]), np.log(shapes[0] / shapes[-1])
assert abs(fall / fall_f - 1) < 0.12
print("local rates, grid (1/nm):", " ".join(f"{x:.4f}" for x in rates))
print("local rates, formula (1/nm):",
      " ".join(f"{x:.4f}" for x in rates_for))
print(f"2 kappa/3 = {2 * kappa / 3:.4f} /nm; mean decay length "
      f"{(depths[-1] - depths[0]) / fall:.2f} nm")

# The 20 nm donor in detail.
d = 20.0
force, gap, length = found[d]
distance = well_distance(si, d, force)
beta, e_lat = lateral(si, distance)
zt, l = eb / force, (si[0] / force)**(1 / 3)
assert abs(length / distance - 1) < 0.06
offset = 3 * gap / length
split = abs(donor_and_well(build(si, d), force + offset, eb)[0])
hyperbola = np.hypot(gap, length * offset)
assert abs(split / hyperbola - 1) < 0.03
gap_fine = anticrossing(build(si, d, scale=0.75), force, eb)[1]
assert abs(gap_fine / gap - 1) < 0.04
print("detail at d=20 nm:")
print(f"  z_t {zt:.2f} nm, l {l:.2f} nm, action {2 * kappa * zt / 3:.2f}")
print(f"  Airy energy {ZETA * l * force:.2f} meV, lateral energy "
      f"{e_lat:.2f} meV")
print(f"  lateral radius beta^-1/2 {beta**-0.5:.2f} nm, W "
      f"{si[0] / si[1] * kappa / (2 * zt):.5f} /nm^2")
print(f"  D {distance:.2f} nm, twice transition length {length:.2f} nm")
print(f"  detuned by {10 * offset:.4f} kV/cm: gap {split:.4f}, "
      f"hyperbola {hyperbola:.4f} meV")
print(f"  finer grid gap {gap_fine:.5f} meV")
print(f"  transfer time h/(2 gap) "
      f"{sc.h / (2 * gap * 1e-3 * sc.e) * 1e12:.2f} ps")

# Estimates of some neglected effects for the same donor.
q_image = (eps_si - eps_ox) / (eps_si + eps_ox)
f_im, gap_im, _ = anticrossing(build(si, d, image=q_image), force, eb)
print(f"image charges: F_c {10 * f_im:.2f} kV/cm, gap {gap_im:.5f} meV")
eb_deep = 46.0  # rough binding of a phosphorus donor, meV
core = brentq(lambda u: -ground_energy(build(si, 16.0, core=u), -150.0)
              - eb_deep, 0.0, 300.0, xtol=0.05, rtol=1e-5)
f_core, gap_core, _ = anticrossing(build(si, d, core=core),
                                   resonance(si, d, eb_deep), eb_deep)
assert gap_core < gap
print(f"core well {core:.1f} meV (radius 1 nm) for binding "
      f"{eb_deep:.0f} meV:")
print(f"  F_c {10 * f_core:.2f} kV/cm, gap {gap_core:.5f} meV")
print(f"  times valley overlap 1/sqrt(3): {gap_core / 3**0.5:.5f} meV")
barrier, m_ox = 3100.0, 0.4  # rough oxide barrier (meV) and mass
wall_shift = m_ox / m_l / np.sqrt(barrier * m_ox / k_free)
print(f"oxide barrier {barrier / 1000:.1f} eV, mass {m_ox}: wall shift "
      f"{wall_shift:.3f} nm, energy {force * wall_shift:.3f} meV")
other = ZETA * ((si[1] * force**2)**(1 / 3) - (si[0] * force**2)**(1 / 3))
print(f"in-plane valley subband higher by {other:.2f} meV")
f_ox = force * eps_si / eps_ox * 0.01
print(f"oxide field {f_ox:.4f} MV/cm (rough breakdown 10 MV/cm)")
k_b = sc.k / sc.e * 1e3
print(f"gap/k_B {gap / k_b:.3f} K; k_B T at 4.2 K {4.2 * k_b:.3f} meV, "
      f"at 0.1 K {0.1 * k_b:.4f} meV")
print("tests ok")
```

Running it gives:

```
equal masses: grid binding 0.50185 Hartree* (exact 1/2)
  d=18 a*: gap 2.412e-04, formula 2.958e-04 Hartree*, ratio 0.815
  d=22 a*: gap 2.330e-05, formula 2.751e-05 Hartree*, ratio 0.847
  d=26 a*: gap 2.144e-06, formula 2.471e-06 Hartree*, ratio 0.868
  ln fall 18 to 26 a*: grid 4.723, formula 4.785
silicon: m_l=0.92, m_t=0.19 m_e, eps=11.7, oxide 3.9
free donor: grid 29.81 meV, trial 29.61 meV
  trial radii: in plane 2.44 nm, along z 1.40 nm
  kappa 0.8484 /nm, eta 1.751, zeta 2.3381
  1/kappa 1.18 nm, 3/(2 kappa) 1.77 nm
d=16 nm: F_c 23.87 kV/cm (formula 23.59), gap 0.36654 meV
d=20 nm: F_c 18.51 kV/cm (formula 18.38), gap 0.06680 meV
d=24 nm: F_c 15.09 kV/cm (formula 15.03), gap 0.01090 meV
d=28 nm: F_c 12.73 kV/cm (formula 12.69), gap 0.00166 meV
C needed at each depth (nm^(-1/2-eta)): 0.0243 0.0267 0.0282 0.0292
local rates, grid (1/nm): 0.4256 0.4532 0.4700
local rates, formula (1/nm): 0.4490 0.4665 0.4789
2 kappa/3 = 0.5656 /nm; mean decay length 2.22 nm
detail at d=20 nm:
  z_t 16.11 nm, l 2.82 nm, action 9.11
  Airy energy 12.19 meV, lateral energy -5.18 meV
  lateral radius beta^-1/2 14.06 nm, W 0.00544 /nm^2
  D 15.61 nm, twice transition length 14.96 nm
  detuned by 0.1340 kV/cm: gap 0.2113, hyperbola 0.2112 meV
  finer grid gap 0.06748 meV
  transfer time h/(2 gap) 30.95 ps
image charges: F_c 20.19 kV/cm, gap 0.10660 meV
core well 141.3 meV (radius 1 nm) for binding 46 meV:
  F_c 28.70 kV/cm, gap 0.00507 meV
  times valley overlap 1/sqrt(3): 0.00293 meV
oxide barrier 3.1 eV, mass 0.4: wall shift 0.076 nm, energy 0.141 meV
in-plane valley subband higher by 8.44 meV
oxide field 0.0555 MV/cm (rough breakdown 10 MV/cm)
gap/k_B 0.775 K; k_B T at 4.2 K 0.362 meV, at 0.1 K 0.0086 meV
tests ok
```
